# Equilibrium of a locked dislocation pile-up from the Laguerre polynomials: a numerical check

```python
"""Single-ended pile-up of n like dislocations, leader locked at x = 0.

Result under test: the n-1 free dislocations rest at x_i = (D/2) xi_i,
where xi_i are the zeros of the derivative of the Laguerre polynomial L_n.
D = A/(tau b); A/r = repulsion per unit length of two lines at distance r;
tau = resolved shear stress; b = Burgers vector length.
A = mu b^2 [cos^2(beta) + sin^2(beta)/(1-nu)]/(2 pi), with shear modulus mu,
Poisson ratio nu, and beta the angle between line and Burgers vector.
Example: aluminium film on a power chip, rough typical material values.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.laguerre import Laguerre
from scipy.constants import k as k_B, e as e_charge
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import fsolve
from scipy.special import jn_zeros, ai_zeros

rng = np.random.default_rng(4)


# ---------- mechanics of the pile-up, lengths in units of D ----------
def energy(x):
    p = np.concatenate(([0.0], x))
    i, j = np.triu_indices(len(p), 1)
    return -np.sum(np.log(p[j] - p[i])) + np.sum(x)


def forces(x):
    """Force on each free line in units of tau*b, positive away from leader."""
    d = x[:, None] - x[None, :]
    np.fill_diagonal(d, np.inf)
    return np.sum(1 / d, axis=1) + 1 / x - 1


def hessian(x):
    d = x[:, None] - x[None, :]
    np.fill_diagonal(d, np.inf)
    h = -1 / d**2
    return h + np.diag(np.sum(1 / d**2, axis=1) + 1 / x**2)


def relax(x):
    """Damped Newton descent of the energy that keeps the lines in order."""
    for _ in range(300):
        f = forces(x)
        if np.max(np.abs(f)) < 1e-10:
            return x
        step = np.linalg.solve(hessian(x), f)
        t = 1.0
        for _ in range(60):
            y = x + t * step
            if y[0] > 0 and np.all(np.diff(y) > 0):
                gain = 1e-4 * t * (f @ step)
                if energy(y) <= energy(x) - gain + 1e-11:
                    break
            t /= 2
        x = y
    raise RuntimeError("pile-up did not relax")


def laguerre_zeros(n):
    return np.sort(Laguerre.basis(n).deriv().roots().real)


largest_mismatch = 0.0
for n in (2, 3, 6, 12):
    for _ in range(3):
        start = np.cumsum(rng.uniform(0.2, 3.0, n - 1))
        assert np.linalg.eigvalsh(hessian(start))[0] > 0
        x = relax(start)
        miss = np.max(np.abs(x / (laguerre_zeros(n) / 2) - 1))
        largest_mismatch = max(largest_mismatch, miss)
        assert miss < 1e-7
        # load on the lock: applied stress on leader plus all repulsions
        assert abs(1 + np.sum(1 / x) - n) < 1e-7
        assert abs(np.sum(x) - n * (n - 1) / 2) < 1e-6
# the force expression is minus the slope of the energy
x = np.array([0.4, 1.1, 2.9])
for i in range(3):
    dx = np.zeros(3)
    dx[i] = 1e-5
    slope = (energy(x + dx) - energy(x - dx)) / 2e-5
    assert abs(slope + forces(x)[i]) < 1e-7

# ---------- differential equations, with L_n from its Rodrigues formula ----
s = sp.symbols("s", positive=True)
for n in range(2, 8):
    L = sp.expand(sp.simplify(
        sp.exp(s) * sp.diff(s**n * sp.exp(-s), s, n) / sp.factorial(n)))
    f = sp.diff(L, s)
    ode = s * sp.diff(f, s, 2) + (2 - s) * sp.diff(f, s) + (n - 1) * f
    assert sp.expand(ode) == 0
    u = s * sp.exp(-s / 2) * f
    normal = sp.diff(u, s, 2) + (sp.Integer(n) / s - sp.Rational(1, 4)) * u
    assert sp.simplify(normal * sp.exp(s / 2)) == 0


# ---------- ends of the pile-up: bounds and large-n limits ----------
def zeros_large(n):
    k = np.arange(n - 1)
    return eigvalsh_tridiagonal(2.0 * k + 2, np.sqrt(k[1:] * (k[1:] + 1.0)))


j1 = jn_zeros(1, 1)[0]
a1 = abs(ai_zeros(1)[0][0])
assert np.allclose(zeros_large(12), laguerre_zeros(12), rtol=1e-8)
for n in range(2, 61):
    z = zeros_large(n)
    assert z[0] > j1**2 / (4 * n) and z[-1] < 4 * n
n_big = 400
z = zeros_large(n_big)
head_ratio = z[0] / (j1**2 / (4 * n_big))
tail_ratio = z[-1] / (4 * n_big - a1 * (16 * n_big) ** (1 / 3))
assert abs(head_ratio - 1) < 1e-4 and abs(tail_ratio - 1) < 1e-3


# ---------- force coefficient A from the elastic stiffness tensor ----------
def cubic_stiffness(c11, c12, c44):
    I = np.eye(3)
    C = c12 * np.einsum("ij,kl->ijkl", I, I)
    C += c44 * (np.einsum("ik,jl->ijkl", I, I)
                + np.einsum("il,jk->ijkl", I, I))
    for p in range(3):
        C[p, p, p, p] += c11 - c12 - 2 * c44
    return C


def coefficient_A(C, line, burgers, steps=720):
    """Angular average over directions m, q normal to the line."""
    line = line / np.linalg.norm(line)
    e1 = np.cross(line, [0.3, 0.5, 0.9])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(line, e1)
    total = np.zeros((3, 3))
    for w in np.arange(steps) * np.pi / steps:
        m = np.cos(w) * e1 + np.sin(w) * e2
        q = -np.sin(w) * e1 + np.cos(w) * e2
        mm = np.einsum("i,ijkl,l->jk", m, C, m)
        mq = np.einsum("i,ijkl,l->jk", m, C, q)
        qq = np.einsum("i,ijkl,l->jk", q, C, q)
        total += mm - mq @ np.linalg.solve(qq, mq.T)
    return 2 * burgers @ (total / steps) @ burgers / (4 * np.pi)


def isotropic_A(mu, nu, b, beta):
    return mu * b**2 * (np.cos(beta)**2
                        + np.sin(beta)**2 / (1 - nu)) / (2 * np.pi)


for beta in (0.0, 0.7, np.pi / 2):
    mu_t, nu_t = 1.3, 0.28
    lam = 2 * mu_t * nu_t / (1 - 2 * nu_t)
    C = cubic_stiffness(lam + 2 * mu_t, lam, mu_t)
    bv = np.array([np.sin(beta), 0, np.cos(beta)])
    got = coefficient_A(C, np.array([0, 0, 1.0]), bv)
    assert abs(got / isotropic_A(mu_t, nu_t, 1, beta) - 1) < 1e-9

# ---------- worked example: stresses in MPa, lengths in nm ----------
n = 6
c11, c12, c44 = 107e3, 61e3, 28e3      # aluminium, rough
b = 0.286
film_stress = 100.0
thickness = 5000.0
mu = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
nu = (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))
film_normal = np.array([1, 1, 1]) / np.sqrt(3)
slip_normal = np.array([1, 1, -1]) / np.sqrt(3)
b_dir = np.array([1, 0, 1]) / np.sqrt(2)
line = np.array([1, -1, 0]) / np.sqrt(2)
assert abs(b_dir @ slip_normal) < 1e-12 and abs(line @ film_normal) < 1e-12
stress = film_stress * (np.eye(3) - np.outer(film_normal, film_normal))
tau = abs(slip_normal @ stress @ b_dir)
beta = np.arccos(b_dir @ line)
A = isotropic_A(mu, nu, b, beta)
D = A / (tau * b)
xi = laguerre_zeros(n)
x = D / 2 * xi
load = n * tau * b * 1e-3               # MPa nm = 1e-3 N/m

# anisotropy
A_cubic = coefficient_A(cubic_stiffness(c11, c12, c44), line, b * b_dir)
aniso = A_cubic / A - 1

# first images in free surface (top) and substrate (bottom), screw rule
mu_sub = 66e3                           # silicon, rough
K = (mu_sub - mu) / (mu_sub + mu)
# traction and displacement of film and substrate must match at the interface
y_s, h_s = 0.8, 1.7                     # point on interface, height of line
r2 = y_s**2 + h_s**2
film_traction = mu * (y_s / r2 + K * y_s / r2)
film_slope = h_s / r2 - K * h_s / r2
transmitted = film_slope / (h_s / r2)
assert abs(film_traction / (mu_sub * transmitted * y_s / r2) - 1) < 1e-12
cos_t = abs(slip_normal @ film_normal)
slope_dir = np.array([cos_t, np.sqrt(1 - cos_t**2)])


def forces_with_images(x_nm):
    total = forces(x_nm / D)
    p = np.concatenate(([0.0], x_nm))
    place = np.outer(p, slope_dir) + np.array([0, thickness / 2])
    for mirror, strength in ((thickness, -1.0), (0.0, K)):
        image = place.copy()
        image[:, 1] = 2 * mirror - image[:, 1]
        r = place[1:, None, :] - image[None, :, :]
        total += D * strength * np.sum(
            (r @ slope_dir) / np.sum(r**2, axis=2), axis=1)
    return total


x_img = fsolve(forces_with_images, x, xtol=1e-12)
assert np.max(np.abs(forces_with_images(x_img))) < 1e-8
assert x_img[0] > 0 and np.all(np.diff(x_img) > 0)

# lattice friction, finite line, temperature, climb (all rough)
# climb is driven here by an assumed stress n tau; lines still in the
# common slip plane feel far less and climb more slowly
friction = 1.5
length_low = x[-1] * tau / (tau + friction)
length_high = x[-1] * tau / (tau - friction)
half_line = 2500.0
field_kept = half_line / np.hypot(half_line, x[-1])
T_room, T_hot = 300.0, 423.0
softening = 5e-4 * (T_hot - T_room)
D0, Q = 1e-5, 1.3                       # lattice diffusion, m2/s and eV
volume = (b * 1e-9)**3 / np.sqrt(2)


def climb_time(T):
    diffusivity = D0 * np.exp(-Q * e_charge / (k_B * T))
    drive = n * tau * 1e6 * volume / (k_B * T)
    return x[0] * 1e-9 / (diffusivity * drive / (b * 1e-9))


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("largest relative mismatch, minimised vs Laguerre",
     f"{largest_mismatch:.1e}")
show("first zero of J1", f"{j1:.4f}")
show("first Airy zero, modulus", f"{a1:.4f}")
show("n = 400, first zero / Bessel limit", f"{head_ratio:.6f}")
show("n = 400, last zero / Airy limit", f"{tail_ratio:.6f}")
show("number of dislocations n", n)
show("C11, C12, C44", f"{c11/1e3:.0f}, {c12/1e3:.0f}, {c44/1e3:.0f}", "GPa")
show("Voigt shear modulus", f"{mu/1e3:.2f}", "GPa")
show("Voigt Poisson ratio", f"{nu:.4f}")
show("Burgers vector", f"{b:.3f}", "nm")
show("film thickness", f"{thickness:.0f}", "nm")
show("biaxial film stress", f"{film_stress:.0f}", "MPa")
show("resolved shear stress tau", f"{tau:.2f}", "MPa")
show("angle line to Burgers vector", f"{np.degrees(beta):.1f}", "deg")
show("character factor", f"{A*2*np.pi/(mu*b*b):.4f}")
show("A", f"{A*1e-3:.4f}", "nN")
show("length D", f"{D:.2f}", "nm")
for i in range(n - 1):
    show(f"zero xi_{i+1} and position x_{i+1}",
         f"{xi[i]:.5f} ; {x[i]:.2f}", "nm")
show("sum of positions", f"{np.sum(x):.1f}", "nm")
show("D n(n-1)/2", f"{D*n*(n-1)/2:.1f}", "nm")
show("Bessel estimate of x_1", f"{D*j1**2/(8*n):.2f}", "nm")
show("Airy estimate of pile-up length",
     f"{D/2*(4*n-a1*(16*n)**(1/3)):.1f}", "nm")
show("upper bound 2nD", f"{2*n*D:.1f}", "nm")
show("stress on leader n tau", f"{n*tau:.1f}", "MPa")
show("load on lock n tau b", f"{load:.4f}", "N/m")
show("x_1 / b", f"{x[0]/b:.0f}")
show("anisotropy: change of A and all positions", f"{100*aniso:.2f}", "%")
show("substrate shear modulus", f"{mu_sub/1e3:.0f}", "GPa")
show("substrate image strength K", f"{K:.3f}")
show("first images, infinite lines: change of x_1", f"{100*(x_img[0]/x[0]-1):.2f}", "%")
show("first images, infinite lines: change of length", f"{100*(x_img[-1]/x[-1]-1):.2f}", "%")
show("friction stress", f"{friction:.1f}", "MPa")
show("length band from friction",
     f"{length_low:.0f} to {length_high:.0f}", "nm")
show("line length", f"{2*half_line:.0f}", "nm")
show("field kept at x_5, middle of finite line", f"{100*field_kept:.1f}", "%")
show("modulus and position drop at fixed stress, 300 to 423 K", f"{100*softening:.1f}", "%")
show("diffusion prefactor and energy", f"{D0:.0e} m2/s ; {Q:.1f}", "eV")
show("time to climb by x_1 if driven by n tau, 300 K", f"{climb_time(T_room):.0e}", "s")
show("time to climb by x_1 if driven by n tau, 423 K", f"{climb_time(T_hot):.0e}", "s")
print("no test failed")
```

Output:

```
largest relative mismatch, minimised vs Laguerre: 6.4e-11
first zero of J1: 3.8317
first Airy zero, modulus: 2.3381
n = 400, first zero / Bessel limit: 1.000002
n = 400, last zero / Airy limit: 1.000151
number of dislocations n: 6
C11, C12, C44: 107, 61, 28 GPa
Voigt shear modulus: 26.00 GPa
Voigt Poisson ratio: 0.3471
Burgers vector: 0.286 nm
film thickness: 5000 nm
biaxial film stress: 100 MPa
resolved shear stress tau: 27.22 MPa
angle line to Burgers vector: 60.0 deg
character factor: 1.3986
A: 0.4734 nN
length D: 60.82 nm
zero xi_1 and position x_1: 0.61703 ; 18.76 nm
zero xi_2 and position x_2: 2.11297 ; 64.25 nm
zero xi_3 and position x_3: 4.61083 ; 140.21 nm
zero xi_4 and position x_4: 8.39907 ; 255.41 nm
zero xi_5 and position x_5: 14.26010 ; 433.64 nm
sum of positions: 912.3 nm
D n(n-1)/2: 912.3 nm
Bessel estimate of x_1: 18.60 nm
Airy estimate of pile-up length: 404.3 nm
upper bound 2nD: 729.8 nm
stress on leader n tau: 163.3 MPa
load on lock n tau b: 0.0467 N/m
x_1 / b: 66
anisotropy: change of A and all positions: -0.60 %
substrate shear modulus: 66 GPa
substrate image strength K: 0.435
first images, infinite lines: change of x_1: 11.35 %
first images, infinite lines: change of length: 11.61 %
friction stress: 1.5 MPa
length band from friction: 411 to 459 nm
line length: 5000 nm
field kept at x_5, middle of finite line: 98.5 %
modulus and position drop at fixed stress, 300 to 423 K: 6.2 %
diffusion prefactor and energy: 1e-05 m2/s ; 1.3 eV
time to climb by x_1 if driven by n tau, 300 K: 6e+09 s
time to climb by x_1 if driven by n tau, 423 K: 4e+03 s
no test failed
```
